# Finite-difference error in conductance thresholds, and the grid needed for one per cent

A hard-wall wire of width $W = 1000$ Å carrying electrons of effective mass $m = 0.07$ should open its fourth conducting channel at 0.0085950 eV above the band bottom. A recursive Green function calculation on a square grid of spacing $a = 50$ Å puts that step in the transmission at 0.0083159 eV, which is 3.247 % below the continuum value. The first step on the same grid is low by only 0.205 %. With the spacing halved to 25 Å the fourth step is low by 0.820 %. Every step is displaced downward, the displacement relative to the continuum threshold grows about sixteenfold from the first channel to the fourth, and it falls about fourfold when the spacing is halved. The mass, the width and the Fermi energy $E_F = 0.010$ eV used below are round model parameters. Energies are quoted to seven decimals only so that grid and continuum can be subtracted.

The algebra is in atomic units ($\hbar = m_e = 1$), so $m$ is the effective mass in units of the electron mass. The model has one parabolic band with a constant mass, and energies are measured from the band bottom. "Exact" always means exact within this model.

## The envelope estimate

The grid replaces the second derivative by a second difference. Expand a smooth function about $r$ in both directions:

$$\psi(r\pm a)=\psi\pm a\psi'+\frac{a^2}{2}\psi''\pm\frac{a^3}{6}\psi'''+\frac{a^4}{24}\psi''''\pm\dots$$

Adding the two series cancels the odd orders. Subtracting $2\psi$ and dividing by $a^2$ gives

$$\frac{\psi(r+a)-2\psi(r)+\psi(r-a)}{a^2}=\psi''+\frac{a^2}{12}\psi''''+\dots$$

For a wave of wave number $k$, $\psi''=-k^2\psi$ and $\psi''''=+k^4\psi$. The right side becomes $-k^2\,[1-(ka)^2/12]\,\psi$. The kinetic energy is $-1/2m$ times this, so the grid assigns the wave the energy $E_0\,[1-(ka)^2/12]$ with $E_0=k^2/2m$. The correction has the opposite sign to the leading term because $\psi''''$ and $\psi''$ have opposite signs for a wave with a single wave number. The second difference averages the curvature over a stretch of length $2a$, and around a crest the neighbouring curvature is smaller than at the crest.

A channel opens when the energy reaches the transverse quantization energy, with $k_n=n\pi/W$. Its relative error should then be $(n\pi a/W)^2/12$. This goes as $n^2$ and as $a^2$, which accounts for the factors of sixteen and four. For $n=4$ and $a=50$ Å, $k_4a=0.6283$ and $0.6283^2/12=3.290$ %, close to the observed 3.247 % and slightly above it.

In terms of the number of grid points per wavelength, $N=\lambda/a=2\pi/(ka)$, the estimate reads $(2\pi/N)^2/12=\pi^2/(3N^2)$. Setting this equal to a tolerance $\varepsilon$ gives

$$N_0=\frac{\pi}{\sqrt{3\varepsilon}},$$

and $\varepsilon=0.01$ gives $N_0=18.14$. Every open channel has $k_n\le k_F$, so about eighteen points per Fermi wavelength should be enough.

The estimate leaves four things open. It does not show on which side of the truth it lies. It assumes that the grid leaves $k_n$ unchanged. It assumes that the step in a computed transmission sits at the transverse eigenvalue. It also says nothing about quantities other than thresholds.

## The exact grid dispersion

On nodes $r_j=ja$ the operator $-\frac{1}{2m}\frac{d^2}{dr^2}$ becomes

$$(H\psi)_j=t\,(2\psi_j-\psi_{j+1}-\psi_{j-1}),\qquad t=\frac{1}{2ma^2}.$$

Insert $\psi_j=e^{ikja}$. The neighbours are $e^{\pm ika}\psi_j$, so the wave is an exact eigenvector with

$$E_a(k)=t\,(2-e^{ika}-e^{-ika})=2t\,(1-\cos x)=4t\sin^2\frac{x}{2},\qquad x\equiv ka .$$

Waves with $x$ and $x+2\pi$ have the same values on the nodes, and $E_a$ is even in $x$, so $0<x\le\pi$ covers every nonzero grid energy, and $x$ is kept in this range when grid and continuum are compared. The continuum energy in the same variables is $E_0=k^2/2m=t\,x^2$. The relative lowering at fixed $k$, taken relative to the continuum energy, is

$$\delta(x)=1-\frac{E_a}{E_0}=1-\frac{2(1-\cos x)}{x^2}=1-\left[\frac{\sin(x/2)}{x/2}\right]^2 .$$

The mass has dropped out. It enters only through the value of $k$ that belongs to a given energy. With $1-\cos x=x^2/2-x^4/24+x^6/720-x^8/40320+\dots$, multiplying by $2/x^2$ and subtracting from one gives

$$\delta=\frac{x^2}{12}-\frac{x^4}{360}+\frac{x^6}{20160}-\dots$$

The envelope estimate is the first term of this series and is not equal to $\delta$.

The estimate is, however, an upper bound. Start from $\cos s\le1$ and integrate from $0$ to $x\ge0$ repeatedly, which preserves the inequality each time:

$$\sin x\le x,\qquad 1-\cos x\le\frac{x^2}{2},\qquad x-\sin x\le\frac{x^3}{6},\qquad \frac{x^2}{2}-1+\cos x\le\frac{x^4}{24},$$

$$\frac{x^3}{6}-x+\sin x\le\frac{x^5}{120},\qquad \frac{x^4}{24}-\frac{x^2}{2}+1-\cos x\le\frac{x^6}{720}.$$

The second inequality says $2(1-\cos x)/x^2\le1$, so $\delta\ge0$: the grid never raises the energy of a plane wave. The fourth says $1-\cos x\ge x^2/2-x^4/24$, so $2(1-\cos x)/x^2\ge1-x^2/12$ and $\delta\le x^2/12$. The sixth says $1-\cos x\le x^2/2-x^4/24+x^6/720$, so $\delta\ge x^2/12-x^4/360$. Together,

$$\frac{x^2}{12}-\frac{x^4}{360}\;\le\;\delta(x)\;\le\;\frac{x^2}{12}.$$

The estimate therefore overshoots $\delta$ by at most the fraction $x^2/30$ of itself.

The function $\delta$ also increases with $x$. With $u=x/2$, the derivative of $\sin u/u$ is $h(u)/u^2$ where $h=u\cos u-\sin u$. Since $h(0)=0$ and $h'=-u\sin u<0$ for $0<u<\pi$, $h$ is negative there. So $\sin u/u$ is positive and decreasing for $0<u\le\pi/2$, its square decreases, and $\delta$ increases. At the end of the range, $x=\pi$ or two points per wavelength, $\delta=1-4/\pi^2$ and the group velocity $dE_a/dk=2ta\sin x$ vanishes. No energy above $4t$ can propagate along the chain at all.

The program tests the series by symbolic expansion of the stencil through $x^6$. It tests the dispersion, both bounds and the monotonicity on the eigenvalues of a 60-site ring obtained by matrix diagonalization.

## Points per wavelength

Because $\delta\le x^2/12=\pi^2/(3N^2)$, the condition $N\ge N_0$ guarantees $\delta\le\varepsilon$. The smallest sufficient value $N^*$ solves $\delta(2\pi/N^*)=\varepsilon$. This root is unique by monotonicity and lies below $N_0$. To find how far below, put $w=x^2$ and keep two terms: $w/12-w^2/360=\varepsilon$, or $w=12\varepsilon+w^2/30$. Inserting the leading value $w=12\varepsilon$ on the right gives $w=12\varepsilon+144\varepsilon^2/30=12\varepsilon\,(1+2\varepsilon/5)$, with a neglected relative error of order $\varepsilon^2$. Then

$$N^*=\frac{2\pi}{\sqrt w}=\frac{2\pi}{\sqrt{12\varepsilon}}\left(1+\frac{2\varepsilon}{5}\right)^{-1/2}\approx N_0\left(1-\frac{\varepsilon}{5}\right).$$

At $\varepsilon=0.01$, $N_0=18.1380$ and $18.1380\times0.998=18.1017$, while the numerical root is $N^*=18.1016$. In terms of $x$, the estimate allows $ka=0.34641$ and the exact condition allows $0.34711$. For other tolerances the root is $N^*=57.35$ at $\varepsilon=0.001$ and $N^*=8.03$ at $\varepsilon=0.05$. A tenfold gain in accuracy costs a factor close to $\sqrt{10}$ in points per wavelength. $N$ need not be an integer.

## Thresholds of a hard-wall wire

Let the wire be infinite along its axis, with node index $j$, and let the walls lie on grid nodes $\nu=0$ and $\nu=q$ across it, so that $W=qa$. The wave function vanishes on those two nodes, and $M=q-1$ interior sites remain in each slice. The two-dimensional grid Hamiltonian is the sum of two three-point stencils, with on-site energy $4t$ and hopping $-t$ to the four neighbours.

Try $\chi_n(\nu)=\sin(n\pi\nu/q)$ across the wire. It vanishes at $\nu=0$ and $\nu=q$. With $x_n=n\pi/q$, the identity $\sin(\alpha+\beta)+\sin(\alpha-\beta)=2\sin\alpha\cos\beta$ gives $\chi_n(\nu+1)+\chi_n(\nu-1)=2\cos x_n\,\chi_n(\nu)$ at every interior site. So $\chi_n$ is an exact eigenvector of the transverse stencil with eigenvalue

$$E_n^{(a)}=2t\,(1-\cos x_n),\qquad x_n=\frac{n\pi}{q}=k_na,\qquad k_n=\frac{n\pi}{W}.$$

The values $n=1,\dots,M$ give $M$ distinct eigenvalues, so the set is complete. The quantized wave number is the same as in the continuum, where $E_n=k_n^2/2m$. The whole error is the dispersion error:

$$1-\frac{E_n^{(a)}}{E_n}=\delta(x_n).$$

The product $\chi_n(\nu)\,e^{ik_\parallel ja}$ has energy $E=E_n^{(a)}+2t(1-\cos k_\parallel a)$. A real $k_\parallel$ exists only for $E_n^{(a)}\le E\le E_n^{(a)}+4t$. The lower edge, at $k_\parallel=0$, is the threshold of channel $n$. At that point the longitudinal stencil contributes zero on the grid and in the continuum alike, so it adds no error. The upper edge is an artefact of the grid and lies far above $E_F$ when $k_Fa$ is small, since $E_F=t(k_Fa)^2$.

Define $k_F=\sqrt{2mE_F}$ and $\lambda_F=2\pi/k_F$ from the continuum dispersion. A channel that is open in the continuum has $E_n\le E_F$, hence $k_n\le k_F$. For $k_Fa\le\pi$, monotonicity and the bound give

$$\delta(k_na)\le\delta(k_Fa)\le\frac{(k_Fa)^2}{12}.$$

A grid with $\lambda_F/a\ge N_0$ therefore places every threshold that lies below $E_F$ in the continuum within $\varepsilon$ of its continuum value, relative to that value. The rule is sufficient. It is nearly necessary only when the top threshold lies just under $E_F$. For a particular mode, the number of points per transverse wavelength is $2\pi/x_n=2q/n$, so the exact requirement is $q\ge nN^*/2$. The program tests this by diagonalizing the transverse matrix for increasing $q$. For $n=30$ the first grid within one per cent has 272 intervals. This is the integer above $15N^*=271.52$ and is smaller than $15N_0=272.07$, so the search resolves the small difference between $N^*$ and $N_0$.

One per cent in a threshold does not fix the channel count. A continuum threshold slightly above $E_F$, with $E_F<E_n<E_F/(1-\delta(x_n))$, is pulled below $E_F$ by the grid, and the computed conductance is then too large by a full step.

## Where the computed transmission steps

The thresholds in the opening lines came from a transport calculation that makes no use of the sine modes. The following shows what that calculation does and why its steps lie at $E_n^{(a)}$.

Let $\psi_j$ be the $M$-component vector on slice $j$. The device occupies slices $1,\dots,S$ with slice Hamiltonians $H_j$. The leads on both sides have the clean slice Hamiltonian $H_0$, and neighbouring slices are coupled by $-t\mathbb 1$. At complex energy $z=E+i\eta$ with small $\eta>0$ the equation on each slice is

$$(z-H_j)\,\psi_j+t\,\psi_{j-1}+t\,\psi_{j+1}=0 .$$

**Lead self-energy.** In a lead, look for $\psi_j=\mu^ju$. Solving the slice equation for $\psi_{j+1}$ turns this into an ordinary eigenvalue problem of size $2M$:

$$\begin{pmatrix}(H_0-z)/t&-\mathbb 1\\ \mathbb 1&0\end{pmatrix}\begin{pmatrix}\mu u\\u\end{pmatrix}=\mu\begin{pmatrix}\mu u\\u\end{pmatrix}.$$

Its first row requires $u$ to be an eigenvector of $H_0$, with eigenvalue $h_n=E_n^{(a)}+2t$, and $\mu+1/\mu=(h_n-z)/t$. The two roots for each $n$ are reciprocal. Neither lies on the unit circle, because $|\mu|=1$ would make $\mu+1/\mu$ real while $z$ is not. So exactly $M$ solutions have $|\mu|<1$. For an open channel write $\mu=e^{i\kappa}$, so that $z-E_n^{(a)}=2t(1-\cos\kappa)$. A shift $i\eta$ in $z$ shifts $\kappa$ by $i\eta/(2t\sin\kappa)$. The condition $|\mu|<1$ means $\operatorname{Im}\kappa>0$ and selects $\sin\kappa>0$, which is the wave with positive velocity. The decaying solutions are thus the outgoing and evanescent ones. Collect their vectors in $U$ and their factors in the diagonal matrix $\Lambda$. Any combination of them obeys $\psi_{j+1}=F\psi_j$ with $F=U\Lambda U^{-1}$. On the last device slice the term $t\psi_{S+1}$ becomes $tF\psi_S$, which is the same as adding $\Sigma=-tF$ to $H_S$. The left lead is the mirror image and adds the same $\Sigma$ to $H_1$. Let $G=(z-H-\Sigma\text{ terms})^{-1}$ be the inverse of the resulting finite matrix.

**Transmission.** Take $\eta\to0$ and normalized real modes $\chi_n$. In this basis $\Sigma$ is diagonal with entries $-t\mu_n$, so $\Gamma=i(\Sigma-\Sigma^\dagger)$ has entries $\Gamma_n=-it(\mu_n-\mu_n^*)=2t\operatorname{Im}\mu_n$. This is $2t\sin\kappa_n$ for an open channel and zero for a closed one, where $\mu_n$ is real. The time-dependent equation $i\dot\psi_j=H_j\psi_j-t\psi_{j+1}-t\psi_{j-1}$ gives $\frac{d}{d\tau}|\psi_j|^2=J_{j-1}-J_j$, with $\tau$ the time and $J_j=2t\operatorname{Im}(\psi_j^\dagger\psi_{j+1})$. A wave $A\mu_n^j\chi_n$ therefore carries the current $|A|^2\,2t\sin\kappa_n=|A|^2\Gamma_n$.

Send in $\mu_n^j\chi_n$ from the left. The rest of the wave in the left lead is outgoing or decaying to the left, so its value on slice 0 is $F$ times its value on slice 1:

$$\psi_0=\chi_n+F(\psi_1-\mu_n\chi_n)=(1-\mu_n^2)\chi_n+F\psi_1 .$$

The equation on slice 1 becomes $(E-H_1-\Sigma)\psi_1+t\psi_2=-t(1-\mu_n^2)\chi_n$. The incoming wave acts as a source on slice 1 of modulus $t|1-e^{2i\kappa_n}|=2t\sin\kappa_n=\Gamma_n$. Then $\psi_S=-t(1-\mu_n^2)\,G_{S1}\chi_n$. The amplitude in outgoing mode $n'$ has squared modulus $\Gamma_n^2|\chi_{n'}^\dagger G_{S1}\chi_n|^2$. Multiplying by $\Gamma_{n'}$ for the outgoing current and dividing by the incoming current $\Gamma_n$ gives $T_{n'n}=\Gamma_{n'}\Gamma_n|\chi_{n'}^\dagger G_{S1}\chi_n|^2$. The sum over both indices is a trace, which can be taken in any basis:

$$T(E)=\operatorname{Tr}\left[\Gamma\,G_{S1}\,\Gamma\,G_{S1}^\dagger\right].$$

In each channel the states in $dk_\parallel$ number $dk_\parallel/2\pi$ per unit length and move with velocity $dE/dk_\parallel$, so they carry the flux $dE/2\pi$ whatever the dispersion. With two spin directions, a small bias and zero temperature this gives the Landauer conductance $T/\pi$ in atomic units, that is $(2e^2/h)\,T$. Because the dispersion cancels here, the grid leaves the height of each step of a clean wire exact and moves only its position.

**Recursion.** Only the corner block $G_{S1}$ is needed. Cut the system after slice $j$, and call $g_j$ the last diagonal block and $G^{(j)}_{j1}$ the corner block of the inverse for this truncated system. Partition its matrix into $A$ (slices $1$ to $j-1$), $D=z-H_j$, and couplings $B$ and $C$, which equal $+t\mathbb 1$ between slices $j-1$ and $j$ because the matrix is $z-H$. For a source $e$ in the upper part, $AX+BY=e$ and $CX+DY=0$. The first gives $X=A^{-1}(e-BY)$, and the second then gives $(D-CA^{-1}B)\,Y=-CA^{-1}e$. The same elimination with the source in the lower part shows that $g_j=(D-CA^{-1}B)^{-1}$. Since $B$ and $C$ touch only slice $j-1$, $CA^{-1}B=t^2g_{j-1}$. With $e$ on slice 1,

$$g_j=(z-H_j-t^2g_{j-1})^{-1},\qquad G^{(j)}_{j1}=-t\,g_j\,G^{(j-1)}_{j-1,1}.$$

The start is $g_1=G^{(1)}_{11}=(z-H_1-\Sigma)^{-1}$, and the last step carries an extra $-\Sigma$ inside the inverse. The program tests this recursion against direct inversion of a four-slice device with random on-site energies.

The grid lowers each hard-wall threshold by exactly the fraction $\delta(x_n)\le x_n^2/12$, which gives a sufficient number of points per wavelength, and the transmission formula and its recursion are in place. It remains to show that the computed steps lie at $E_n^{(a)}$, to compare the numbers, and to treat oblique waves, smooth confinement, and the wall-position and phase errors that the rule does not control.
